\section*{Stepwise rise of d and f quantum defects with nuclear charge, part 2}

The outer electron of a neutral atom in a $d$ or $f$ Rydberg state has energies $E=-1/(n-\mu_l)^2$ Ry. Why do $\mu_2$ and $\mu_3$ (also written $\mu_d$, $\mu_f$) rise in steps of about one as the nuclear charge $Z$ grows, what fixes each step's position and sharpness, and does a screened one-electron model reproduce this? Energies are in Ry, lengths in bohr, $\hbar=2m=1$, $e^2=2$; $Z$ is continuous.

The model is $-u''+V_{\rm eff}u=Eu$, $V_{\rm eff}=l(l+1)/r^2+V$, $V=-\frac{2}{r}\max[Z\phi(x),1]$, with the Thomas--Fermi function $\phi$, $x=r/b$, $b=b_0Z^{-1/3}$, $k_F^2=2Z\phi/r$. At $r_0$, $Z\phi=1$; $U=V+2/r$ vanishes beyond. A barrier can separate an inner well from the outer Coulomb well.

At $E=0$ and $U=0$ the solutions are $f=\sqrt{\pi r}\,J_{2l+1}(\sqrt{8r})$, $g=\sqrt{\pi r}\,Y_{2l+1}(\sqrt{8r})$. With $W(p,s)=ps'-p's$, the regular zero-energy solution $u$ defines $a=W(f,u)=-A\sin\delta$, $c=W(g,u)=-A\cos\delta$, and $\pi\mu=\delta(r_0)$:
\begin{equation}
\delta'=\frac{a'c-ac'}{a^2+c^2}=\frac{Uu(fc-ga)}{A^2}=-U(f\cos\delta-g\sin\delta)^2\ge0 .
\label{eq:vp}
\end{equation}
For $v=\partial u/\partial Z$, $W(u,v)=\int_0^r(\partial_ZU)u^2dr$. Hence $L=u'/u$ obeys $\partial_ZL=W(u,v)/u^2$ and, with $A=1$ beyond $r_0$,
\begin{equation}
\pi\frac{d\mu}{dZ}=-\int_0^{r_0}(\partial_ZU)\,u^2dr=\int_0^{r_0}\frac2r\Big(\phi+\frac{x\phi'}{3}\Big)u^2dr ,
\label{eq:slope}
\end{equation}
which is positive. For $r\ge r_0$ and $L_g=g'/g$,
\begin{equation}
\tan\pi\mu=\frac fg+\frac{1}{g^2(L-L_g)} .
\label{eq:exact}
\end{equation}
At the step centre $Z_c$, $L=L_g$, $\mu=N+\frac12$ and $\pi\,d\mu/dZ=1/w$. With $\Delta=Z-Z_c$, $u$ normalized at the origin, $c\approx c_1\Delta+c_2\Delta^2$ and $a\approx a_0+a_1\Delta$,
\begin{equation}
\tan\pi\mu\approx\beta-\frac{w}{\Delta},\qquad w=-\frac{a_0}{c_1},\qquad \beta=\frac{a_1}{c_1}-\frac{a_0c_2}{c_1^2} .
\label{eq:pole}
\end{equation}
For $\beta=0$,
\begin{equation}
\mu\approx N+\frac12+\frac1\pi\arctan\frac{Z-Z_c}{w}.
\label{eq:atan}
\end{equation}
With $t=\ln r$ and $q=(l+\frac12)^2+r^2V$, let $\Phi=\int\sqrt{-q}\,dt$ over the inner well, $K=\int\sqrt q\,dt$ across the barrier and $\Phi'=d\Phi/dZ$. For $K$ well above one,
\begin{equation}
\Phi(Z_c)\approx(N+\tfrac12)\pi,\qquad w\approx\frac{e^{-2K}}{4\Phi'} .
\label{eq:wkb}
\end{equation}
In the computed values, ``levels'' means defects of levels $n=12,16,20$ extrapolated to $E=0$.

\subsection*{The numbers}

The scan shows the staircase: $\mu_3=0.0008$ at $Z=60$, $1.0006$ at 70, $1.0016$ at 90, $1.9993$ at 100; $\mu_2=0.024$, $0.993$, $1.091$, $1.969$ at $Z=20,30,40,50$. For each step the table gives the barrier top of $V_{\rm eff}$ in Ry and the rise over $Z_c\pm1$.
\begin{center}
\begin{tabular}{lcccccc}
 & $Z_c$ & barrier & $K$ & $w$ & $w_{\rm WKB}$ & rise\\
$3d$ & 25.81 & 0.253 & 0.667 & 0.373 & 0.308 & 0.776\\
$4d$ & 43.64 & 0.121 & 0.281 & 1.07 & 0.960 & 0.480\\
$5d$ & 68.75 & 0.049 & 0.114 & 2.02 & 1.83 & 0.294\\
$4f$ & 66.02 & 1.155 & 3.314 & 0.00324 & 0.00289 & 0.998\\
$5f$ & 97.66 & 0.815 & 2.684 & 0.0141 & 0.0134 & 0.991
\end{tabular}
\end{center}
For $3d$ the barrier top is at $r_0=2.320$: $(6-4.640)/2.320^2=0.253$ Ry. For $4d$ and $5d$ it is likewise at the kink $r_0$, and the table gives $(6-2r_0)/r_0^2$; the printed grid maxima, 0.1201 and 0.0484, miss the kink and are slightly low. For $4f$ the value at $r_0=2.790$ is $(12-5.580)/2.790^2=0.825$ Ry, so the top, 1.155 Ry, lies inside the screened region.

For $4f$, $\Phi(Z_c)/\pi=0.4841$ instead of $0.5$, which displaces the semiclassical position by $0.0159\pi/0.1145=0.44$ in $Z$. The width is $e^{-6.627}/(4\times0.1145)=1.324\times10^{-3}/0.458=0.00289$, $11\%$ below the exact $w$; for $5f$ it is $5\%$ below. The rise from (\ref{eq:atan}) is $1-(2/\pi)(0.003241)=0.9979$ against $0.9980$. For $3d$, $(2/\pi)\arctan(1/0.3729)=0.7727$ against $0.7763$, and at $Z=23,\dots,28$ the defect runs $0.050$, $0.074$, $0.147$, $0.656$, $0.917$, $0.963$: the largest single increment is $0.51$, and two units of $Z$ give $0.77$. The ratio of exact widths, $0.3729/0.003241=115$, is reproduced by (\ref{eq:wkb}) as $e^{2(3.3136-0.6666)}\times0.1145/0.2137=199\times0.536=107$. In this model a jump by one between neighbouring elements is thus an $f$ phenomenon, and the $d$ steps are spread over two elements or more. The ordering $w_{4f}<w_{5f}<w_{3d}<w_{4d}<w_{5d}$ is tested, as are the $f$ positions, widths and rises. The semiclassical $d$ widths fall only 17, 10 and $9\%$ below the exact ones although $K<1$; the derivation does not cover this case, and the agreement is an observation.

The background can be read off. From (\ref{eq:pole}), $\mu(Z_c\pm w)$ is shifted by $\beta/2\pi$ from $3/4$ and $1/4$; the $4f$ values $0.7504$ and $0.2504$ give $\beta\approx0.0025$, uncertain by $\pm0.0003$ from their rounding. At $Z=67$ this predicts $1+(0.0025-0.003241/0.9752)/\pi=0.9997$, as computed. The weak-penetration value of $\pi\mu$, $-\int Uf^2dr$, obtained from (\ref{eq:vp}) with $\delta=0$ on the right, accounts for only about two thirds of the $f$ background: it is $0.0016$ against $\beta\approx0.00235$ from the symmetric average of $\tan\pi\mu$ about $Z_c$ for $4f$, and $0.0025$ against $0.0038$ for $5f$.

\subsection*{The collapse of the orbital}

At energy $E$ the inner level $\varepsilon(Z)$ is defined by matching $L$ to the logarithmic derivative $L_d$ of the solution that decreases across the barrier. The Wronskian argument with $\partial_ZU$ replaced by $-1$ gives $u^2\partial_EL=-\int_0^ru^2dr$; integrated from the far side of the barrier, where $u$ is negligible, it gives $u^2\partial_EL_d=+\int_ru^2dr$. Differentiating $L=L_d$ along $\varepsilon(Z)$ for $r\geq r_0$,
\begin{equation}
\varepsilon'=\frac{\int(\partial_ZU)u^2dr}{\int_{\rm well+barrier}u^2dr},
\end{equation}
the Hellmann--Feynman formula for a level that is defined only up to the tunnelling tail. With the norm cut at 6 bohr, $\varepsilon'=-0.360$ Ry per unit $Z$ for $4f$. To first order $\varepsilon=\varepsilon'\Delta$, and the pole of $\tan\pi\mu(E,Z)$ moves to $\Delta=E/\varepsilon'$. States with $E>\varepsilon$ have $\mu\approx1$ and states below have $\mu\approx0$; the change takes an energy interval $w|\varepsilon'|=1.2\times10^{-3}$ Ry at threshold, small against the $4f$--$5f$ spacing $0.0625-0.0400=0.0225$ Ry. The inner level descends through the series from the top, by avoided crossings. Near a hydrogenic level $E_n$, $E-E_n\approx-2\mu/n^3$ and $\pi\mu\approx w|\varepsilon'|/(\varepsilon-E)$ give $(E-E_n)(E-\varepsilon)\approx2w|\varepsilon'|/\pi n^3$, so the gap is a fraction $\sqrt{2w|\varepsilon'|n^3/\pi}$ of the spacing $2/n^3$. With the threshold value of $w$ this estimate is about $0.2$ for $n=4$ and $0.6$ for $n=8$, so only the lowest few crossings are narrow. At low $n$ the estimate is too large, because the effective width there is smaller than at threshold, as the $4f$ defect below shows; the smallest computed gaps are $0.12$ ($n=4$) and $0.49$ ($n=8$) of $2/n^3$. The nodeless orbital collapses last, when $\varepsilon=-1/16$:
\begin{equation}
Z^*-Z_c\approx\frac{1/16}{|\varepsilon'|}=\frac{0.0625}{0.3602}=0.1735 .
\end{equation}
Diagonalization puts half the probability inside $r_0$ at $Z^*-Z_c=0.1706$; the estimate is $1.7\%$ above this. Midway, at $\Delta=0.0853$, the threshold defect is already $0.9887$, as (\ref{eq:pole}) gives, $1+(0.0025-0.003241/0.0853)/\pi=0.9887$, while the $4f$ level has a defect of only $0.0038$. An energy-independent $w$ and $\beta$, with the pole at $\Delta=0.1735$, would give $[0.003241/(0.1735-0.0853)+0.0025]/\pi=0.0125$ there. A conjectured cause is the smaller amplitude of low hydrogenic states near the origin: the normalization contains $(n+l)!/(n-l-1)!=n^{2l+1}\prod_{p=1}^l(1-p^2/n^2)$, and the product is $\tfrac{15}{16}\cdot\tfrac{12}{16}\cdot\tfrac{7}{16}=0.31$ for $4f$, which would give $0.0038$; the squared ratio of the $n=4$ gap to its estimate, $0.30$, points to the same factor.

At $Z=65$, $E(4f)=-0.06252$ Ry ($-0.851$ eV), $\langle r\rangle=17.99$ bohr against $18.0$ in hydrogen, and the probability inside $r_0$ is $0.0001$. At $Z=67$, $E(4f)=-0.382$ Ry ($-5.20$ eV), $\langle r\rangle=0.852$ bohr, and the inner probability is $0.993$. The $5f$ level has moved from $-0.04001$ to $-0.06250$ Ry, the place of the old $4f$: $5-\mu=4$. The linear estimate $-0.3602\times0.9752=-0.351$ Ry underbinds the collapsed level by $8\%$ of the computed value; the slope $dE(4f)/dZ$ steepens as the orbital contracts, from $-0.378$ Ry at $Z=66.3$ to $-0.420$ Ry at $Z=67$, which accounts for this.

\subsection*{Removing the barrier, and limits of the model}

Two changes of the potential test the causal role of the barrier. In the first, $V_{\rm eff}$ for $f$ is replaced by $\min(V_{\rm eff},0)$ beyond $x=2.1$, which keeps the inner well. The largest value of $\pi\,\Delta\mu/\Delta Z$ over intervals of $0.25$ in $Z=55$--$80$ is $3.36$, against $1/w=308.5$ with the barrier. An interval average cannot exceed the peak slope, so the ratio 92 is an upper bound on the true reduction in this range; the test requires a ratio above 30. The step is not abolished: an average slope of $3.36$ means a peak slope of at least that size, so $w\lesssim0.3$ (with a background the peak slope is $(1+\beta^2)/w$; the clipped potential has a plateau defect near $0.08$, and $\mu=\tfrac12$ is reached at $Z=63.9$ with $w=0.26$). If the step keeps the shape (\ref{eq:atan}) with its centre in this range, the average is $2\arctan(0.125/w)/0.25$ for a centre in the middle of an interval and $\arctan(0.25/w)/0.25$ for a centre on a grid point, which places $w$ between $0.28$ and $0.22$, comparable to $3d$, and the reduction at no less than $0.22/0.003241\approx70$.

In the second, the Kohn--Sham local exchange $-(2/\pi)k_F$ of the Thomas--Fermi density is added, without self-consistency and with the same tail. It makes $U$ more negative, so by the argument behind (\ref{eq:slope}) $\mu$ grows and each step moves to lower $Z$: $3d$ to $18.2$, $4f$ to $56.3$. In real atoms the corresponding changes occur, roughly, near $Z\approx20$ and $Z\approx57$. The $4f$ barrier drops to $0.37$ Ry and $w$ grows to $0.028$, with a rise of $0.98$ over $Z_c\pm1$. For $3d$, $V_{\rm eff}$ stays at or below $-0.06$ Ry from $x=2.1$ to 6.5 bohr, so there is no barrier above threshold; $w$ is $1.3$ and the rise over two units is $0.42$. The barrier therefore sets the exponential sharpness of the step, while a broadened step survives without it. For $3d$ a barrier above threshold exists in one variant and not in the other: with exchange $V_{\rm eff}$ keeps two wells, but the maximum between them, $-0.06$ Ry at $r_0=3.34$ bohr, lies below threshold, though above the hydrogenic $3d$ level at $-0.111$ Ry. The $d$ plateaus largely dissolve: over integer $Z=18$--$100$, $\mu_2$ lies within $0.1$ of an integer for about $70\%$ of the values without exchange and about a third with it, and the largest unit increment falls from $0.51$ to $0.23$. Moreover, the $3d$ and $4f$ positions move by about 8 and 10 units of $Z$ between variants, so no digit of $Z_c$ or $w$ transfers to a real element.

The model also omits effects that act directly on the step. After collapse the orbital screens the core, so the potential depends on the state and on the term, and one potential no longer serves the series. An open-shell core couples several channels, so that one $\mu$ is not enough. Core polarization adds an $r^{-4}$ tail that contributes to $\mu$ without penetration and removes the finite $r_0$ assumed in (\ref{eq:exact}). Relativistic changes of the screening matter for the $5d$ and $5f$ steps. The identity (\ref{eq:slope}), with its first right-hand side, and (\ref{eq:exact}) hold for any local potential that is Coulombic beyond a finite radius; the sign of the slope needs $\partial_ZU\le0$, and (\ref{eq:wkb}) needs a thick barrier.

\section*{Computed values}
\begin{verbatim}
TF: phi'(0) = -1.588071, b0 = 0.88534 bohr, max x*phi = 0.4863 at x = 2.10
Z = 10: mu_d = 0.0032, mu_f = 0.0000
Z = 20: mu_d = 0.0241, mu_f = 0.0001
Z = 30: mu_d = 0.9934, mu_f = 0.0002
Z = 40: mu_d = 1.0909, mu_f = 0.0003
Z = 50: mu_d = 1.9691, mu_f = 0.0005
Z = 60: mu_d = 2.0515, mu_f = 0.0008
Z = 70: mu_d = 2.6763, mu_f = 1.0006
Z = 80: mu_d = 2.9687, mu_f = 1.0010
Z = 90: mu_d = 3.0424, mu_f = 1.0016
Z = 100: mu_d = 3.2848, mu_f = 1.9993
3d: Zc = 25.8050, w = 0.3729, r0 = 2.320 bohr, barrier = 0.2528 Ry, f/g(r0) = -0.256
3d: Phi/pi = 0.4673, dPhi/dZ = 0.2137, K = 0.6666, w_WKB = 0.3084
3d: mu(Zc-w) = 0.2557, mu(Zc+w) = 0.7566, rise over Zc+-1 = 0.7763, arctan law 0.7727
4d: Zc = 43.6405, w = 1.071, r0 = 2.594 bohr, barrier = 0.1201 Ry, f/g(r0) = -0.349
4d: Phi/pi = 1.4678, dPhi/dZ = 0.1484, K = 0.2812, w_WKB = 0.9596
4d: mu(Zc-w) = 1.2525, mu(Zc+w) = 1.7549, rise over Zc+-1 = 0.4803, arctan law 0.4782
5d: Zc = 68.7542, w = 2.017, r0 = 2.808 bohr, barrier = 0.0484 Ry, f/g(r0) = -0.432
5d: Phi/pi = 2.4740, dPhi/dZ = 0.1085, K = 0.1144, w_WKB = 1.834
5d: mu(Zc-w) = 2.2468, mu(Zc+w) = 2.7512, rise over Zc+-1 = 0.2939, arctan law 0.2931
4f: Zc = 66.0248, w = 0.003241, r0 = 2.790 bohr, barrier = 1.1547 Ry, f/g(r0) = -0.0243
4f: Phi/pi = 0.4841, dPhi/dZ = 0.1145, K = 3.3136, w_WKB = 0.002891
4f: mu(Zc-w) = 0.2504, mu(Zc+w) = 0.7504, rise over Zc+-1 = 0.9980, arctan law 0.9979
5f: Zc = 97.6642, w = 0.01414, r0 = 2.958 bohr, barrier = 0.8152 Ry, f/g(r0) = -0.0325
5f: Phi/pi = 1.4845, dPhi/dZ = 0.0872, K = 2.6839, w_WKB = 0.01337
5f: mu(Zc-w) = 1.2506, mu(Zc+w) = 1.7506, rise over Zc+-1 = 0.9910, arctan law 0.9910
mu_d at Z = 23..28: 0.050 0.074 0.147 0.656 0.917 0.963
3d: mu levels/threshold at Zc-2: 0.0674/0.0672, at Zc+2: 0.9573/0.9572
4d: mu levels/threshold at Zc-2: 1.1590/1.1589, at Zc+2: 1.8528/1.8527
4f: mu levels/threshold at Zc-2: 0.0013/0.0012, at Zc+2: 1.0004/1.0003
5f: mu levels/threshold at Zc-2: 1.0035/1.0034, at Zc+2: 1.9991/1.9990
4f: eps' = -0.3602 Ry per unit Z, Z* = 66.1954, Z*-Zc = 0.1706, predicted 0.1735
midway Z = 66.1101: defect of 4f level = 0.0038, threshold mu_f = 0.9887
hydrogen: E(4f) = -0.06250 Ry, E(5f) = -0.04000 Ry, <r>(4f) = 18.0 bohr
Z = 65: E(4f) = -0.06252 Ry = -0.851 eV, E(5f) = -0.04001 Ry, mu_f = 0.0017
Z = 65: <r>(4f) = 17.989 bohr, probability inside r0 = 0.0001
Z = 67: E(4f) = -0.38196 Ry = -5.197 eV, E(5f) = -0.06250 Ry, mu_f = 0.9997
Z = 67: <r>(4f) = 0.852 bohr, probability inside r0 = 0.9929
clipped barrier, f, Z = 55..80: max pi dmu/dZ = 3.357; with barrier 1/w = 308.5; ratio 92
exchange 3d: Zc = 18.241, w = 1.326, max V_eff beyond x=2.1 = -0.0615 Ry, rise over Zc+-1 = 0.417
exchange 4f: Zc = 56.262, w = 0.02841, max V_eff beyond x=2.1 = 0.3724 Ry, rise over Zc+-1 = 0.982
\end{verbatim}
